# Spin-orbit second variation with local orbitals: error bounds and radial model, part 2

LAPW augmentation with scalar-relativistic functions misses the $p_{1/2}$ shape near a heavy nucleus; local orbitals (LOs) $\phi_\mu$ supply it. In $H=H_0+W$, $W$ is spin-orbit coupling. First variation, $H_0C=SC\varepsilon$, uses $N_L$ augmented waves plus LOs ($M$ functions) and gives $\psi_n,\varepsilon_n$. Second variation (SV) diagonalizes $H$ among the lowest $N$; SVLO adds the LOs. $P_N$ projects on the kept states, $Q_N=1-P_N$. Errors are relative to the full-basis $E$. Section 3.2: $E_k\le\theta_k^{\rm SVLO}(N)\le\theta_k^{\rm SV}(N)$. Hartree units, $c=1/\alpha$.

Spherical model: $l=1$, $V=-Z(1/r-1/R)$ for $r<R$, $V=0$ for $R<r<L$, $P(L)=0$; $K=c^2/(2c^2-V)$, $W=-(\kappa+1)K'/r$, $\kappa=1$ ($p_{1/2}$), $-2$ ($p_{3/2}$). Orbitals are $P(r)/r$, with

$$h_0[P]=\int\Big\{K\Big[\Big(P'-\frac Pr\Big)^2+\frac{l(l+1)}{r^2}P^2\Big]+VP^2\Big\}\,dr. \tag{2}$$

$$P'=-\frac{\kappa'}{r}P+\frac GK,\qquad G'=\frac{\kappa'}{r}G+\Big(\frac{\lambda K}{r^2}+V-E\Big)P. \tag{4}$$

$(\kappa',\lambda)=(-1,l(l+1))$ for $H_0$, $(\kappa,0)$ for $H$. At the origin $P\sim r^{1.63}$ (scalar), $r^{0.81}$ ($p_{1/2}$).

Augmented waves are $P_i=\sqrt{2/L}\,k_ir\,j_1(k_ir)$ outside, matched in value and slope at $R$ to $au+b\dot u$; $u$ is the scalar solution at $E_0$, $(H_0-E_0)\dot u=u$. The one LO is $\phi=\mathcal N(u_{\kappa=1}+a_\phi u+b_\phi\dot u)$, zero outside.

With $w_{n\mu}=\langle\psi_n|\phi_\mu\rangle$, the unstripped matrices are

$$\bar S=\begin{pmatrix}1&w\\ w^\dagger&S_{\phi\phi}\end{pmatrix},\qquad\bar H_0=\begin{pmatrix}\varepsilon&\varepsilon w\\ w^\dagger\varepsilon&H_{0,\phi\phi}\end{pmatrix}, \tag{6}$$

$$\det\bar S=1-\sum_{n\le N}|w_n|^2=\sum_{n>N}|w_n|^2\equiv\tau_N. \tag{8}$$

The smallest eigenvalue of $\bar S$ is $1-\sqrt{1-\tau_N}$. The stripped basis $(\psi,\phi)U$ deletes the LO coefficients of $\psi_n$. Step 3 projects $S,H_0$ directly on the chosen basis; canonical orthogonalization then drops near-null directions of $\bar S$.

The lowest full-basis state is $x=x_L+x_\phi\phi$, $x_L$ its augmented-wave part:

$$Q_Nx=\delta+x_\phi\,Q_N\phi,\qquad\delta\equiv Q_Nx_L. \tag{9}$$

Let $(\theta,y)$ be the lowest SV pair, $r_n=\langle\psi_n|W|y\rangle$, $\eta=\sum_{n>N}\psi_nr_n/(\theta-\varepsilon_n)$, $z=y+\eta$, $\Gamma_N=\sum_{n>N}r_n^2/(\varepsilon_n-\theta)$, $\sigma_n=\langle\psi_n|H_0-E|x_L\rangle$. For $W\le0$,

$$\theta^{\rm SV}_N-E\ \ge\ \frac{\Gamma_N}{1+\|\eta\|^2}. \tag{10}$$

$$\theta^{\rm SVLO}_N-E\ \le\ \frac{1}{\|x-\delta\|^2}\sum_{n>N}\frac{\sigma_n^2}{\varepsilon_n-E}. \tag{11}$$

$$\theta^{\rm SV}_1-E=\frac{\langle Q_1x|H-E|Q_1x\rangle}{\|P_1x\|^2} \tag{12}$$

### 5.4 The source

$\sigma_n$ is defined through the form (2). To read it as an overlap, let $G_f=K(f'-f/r)$ and integrate by parts on each region:

$$\int(\psi'-\psi/r)\,G_f\,dr=[\psi G_f]-\int\psi\,(G_f'+G_f/r)\,dr .$$

The pointwise action is thus $H_0f=-G_f'-G_f/r+(2K/r^2+V)f$, as in (4). For $f=x_L$ the boundary terms are $\psi_nG(R^-)$ from inside and $-\psi_nG(R^+)$ from outside. They cancel, because $\psi_n$ and $K$ are continuous and $x_L$ is matched in value and slope. At $L$, $\psi_n=0$; at the origin $\psi_nG$ falls at least as $r^{0.81+1.63}$.

Inside the sphere $x_L=au+b\dot u$, where $a$ and $b$ sum the matching coefficients of all augmented waves. Take $\langle u|u\rangle=1$ and $\langle u|\dot u\rangle=0$ over the sphere; subtracting a multiple of $u$ from $\dot u$ leaves $(H_0-E_0)\dot u=u$ intact. With $\Delta=E_0-E$ and $H_0-E=(H_0-E_0)+\Delta$,

$$(H_0-E)(au+b\dot u)=bu+\Delta(au+b\dot u)=\bar\alpha\,u+\bar\beta\,\dot u\equiv s,\qquad\bar\alpha=\Delta a+b,\quad\bar\beta=\Delta b .$$

Outside, $x_L=\sum_ix_iP_i$ and $(H_0-E)x_L=\sum_ix_i(k_i^2/2-E)P_i$. Hence

$$\sigma_n=s_n+\rho_n,\qquad s_n=\int_0^R\psi_n\,s\,dr,\qquad\rho_n=\int_R^L\psi_n\sum_ix_i\Big(\frac{k_i^2}2-E\Big)P_i\,dr. \tag{13}$$

The program evaluates $\sigma_n$ from the matrices and the right side from pointwise functions, and asserts (13). The source $s$ is a bounded combination of scalar functions; $W$ enters only through the numbers $\Delta$, $a$, $b$. The term $\rho_n$ is the interstitial residual. Outside the sphere $x_L=x$ and $W=0$, and the exact eigenfunction obeys $(H_0-E)P=0$ there, so $\rho$ measures the incompleteness of the waves.

Most of $s$ lies along $\psi_1$, which is kept. Suppose $E_0$ is the scalar level, so that $\psi_1=\sqrt{N_{\rm in}}\,u$ inside and $\psi_1=t(r)$ outside, with $\int t^2=N_{\rm out}=1-N_{\rm in}$. Then $s_1=\bar\alpha\sqrt{N_{\rm in}}$, and since $\|s\|^2=\bar\alpha^2+\bar\beta^2\|\dot u\|^2$,

$$\|s\|^2-s_1^2=\bar\alpha^2N_{\rm out}+\bar\beta^2\|\dot u\|^2\approx\bar\alpha^2N_{\rm out}, \tag{14}$$

the last step holding when the $\dot u$ term is small, which the program tests. Bessel's inequality $\sum_{n>1}s_n^2\le\|s\|^2-s_1^2$ and $\varepsilon_n\ge\varepsilon_{N+1}$ then give, when $\rho$ is negligible and $\|x-\delta\|\approx1$,

$$\theta^{\rm SVLO}_N-E\ \lesssim\ \frac{\bar\alpha^2N_{\rm out}}{\varepsilon_{N+1}-E}. \tag{15}$$

With $|b/a|\ll\Delta$ and $|a|$ of order one, the numerator is the squared spin-orbit shift times the leakage. The meaning is visible in the remainder $s-s_1\psi_1$, which is $\bar\alpha N_{\rm out}u+\bar\beta\dot u$ inside, both terms small, and $-\bar\alpha\sqrt{N_{\rm in}}\,t$ outside. It is essentially the outer tail of the state: the level has moved by $\Delta$, the tail must decay at a different rate, and no LO can change a function outside its sphere. The outer part of that readjustment has to come from the empty states. The response $\delta$ also has a part inside the sphere, because a changed tail changes the value and slope at $R$, and a further LO can absorb some of it; the program does not split the SVLO error into the two parts. The tail varies on the length $1/q$ with $q^2/2=|E_0|$, so one expects empty states up to $\varepsilon_N\sim|E_0|$ to matter; this is an order-of-magnitude estimate, compared below with the numbers for one radius.

In the limit $N_{\rm out}\to0$, and with the LO energy at the $p_{1/2}$ level itself, the state is a local orbital of the basis and SVLO needs no empty state. With the LO at another energy $b$ need not be small, and the $N=1$ error does not vanish in this limit (section 7). For $\Delta\to0$ both errors vanish quadratically.

## 6. Worked example

The parameters are round model values: $Z=80$, $R=0.15$ bohr, $L=1.5$ bohr, $N_L=32$, $M=33$, which gives $k_{\max}=68.06$ bohr$^{-1}$ and $k_{\max}R=10.21$. $E_0$ and the LO energy are set to the exact scalar and $p_{1/2}$ levels, found by matching solutions of (4) to the analytic interstitial solution; the $p_{1/2}$ level is checked against an independent power-series solution. Digits are those of the model problem, not of any atom. The program and its output follow this text.

### 6.1 The full basis

The exact levels are $-314.8287$ Ha (scalar), $-380.8229$ Ha ($p_{1/2}$) and $-291.1559$ Ha ($p_{3/2}$). The full basis gives $E=-380.8223$ Ha for $p_{1/2}$, which lies $5.45\times10^{-4}$ Ha above the exact level. Without the LO the 32 augmented waves miss the exact level by $14.09$ Ha. The shift is $\Delta=-314.8287+380.8223=65.9936$ Ha. First order accounts for $51.6110$ Ha: SV at $N=1$ gives $-314.8281-51.6110=-366.4391$ Ha, an error of $14.383$ Ha, or $22\%$ of $\Delta$.

### 6.2 Convergence in the $p_{1/2}$ channel

All energies are in Ha, errors are relative to $E$, and $N-1$ is the number of empty states.

| $N$ | $\varepsilon_N$ | SV error | bound (10) | SVLO error | bound (11) |
|---|---|---|---|---|---|
| 1 | $-314.8$ | 14.38 | 8.74 | $2.05\times10^{-2}$ | $2.07\times10^{-2}$ |
| 4 | 26.7 | 14.37 | 8.73 | $1.93\times10^{-2}$ | $1.95\times10^{-2}$ |
| 8 | 127.2 | 14.23 | 8.66 | $1.00\times10^{-2}$ | $1.01\times10^{-2}$ |
| 12 | 307.3 | 13.98 | 8.54 | $2.62\times10^{-3}$ | $2.67\times10^{-3}$ |
| 16 | 570.9 | 13.70 | 8.42 | $4.60\times10^{-4}$ | $6.47\times10^{-4}$ |
| 24 | 1352.1 | 12.94 | 8.16 | $6.19\times10^{-5}$ | $3.59\times10^{-4}$ |
| 31 | 2277.9 | 8.77 | 6.53 | $3.59\times10^{-5}$ | $1.32\times10^{-4}$ |
| 32 | 2445.2 | 5.02 | 4.28 | 0 (round-off) | $7.27\times10^{-6}$ |

The program asserts both bounds, the ordering and the monotonic decrease at every $N$. The bounds alone settle the comparison for this model: the SV error with 31 empty states is at least $4.28$ Ha, and the SVLO error with none is at most $0.0207$ Ha. The extra basis function is not the reason as such: SV at $N=2$ has the same dimension as SVLO at $N=1$ and an error of $14.383$ Ha. An error below $0.1$ Ha takes $N=33$, the whole spectrum, in SV and $N=1$ in SVLO; below $0.01$ Ha it takes $N=33$ and $N=9$.

The SV plateau. At $N=1$, the states $n>16$ supply the fraction $0.923$ of $\Gamma_1$. At this cutoff no single eigenstate is "the LO state": the largest term, $n=32$ at $2445.2$ Ha, holds only $0.241$ of the sum, and the top state at $\varepsilon_{33}=2958.1$ Ha is not the largest contributor. The LO weight is spread in the same way. From $\tau_1=0.208$, the normalized $\phi$ has weight $0.792$ on $\psi_1$; of the remaining $0.208$, $\tau_{16}=0.175$ ($84\%$) lies above $n=16$, $\tau_{28}=0.127$ above $n=28$, and $\tau_{32}=0.0354$ on the last state. This spreading occurs because the wave energies here reach the energy of the LO shape. At a lower cutoff the weight collects in the top state: for $N_L=24$ ($k_{\max}R=7.7$) that state holds $0.85$ of $\Gamma_1$. Adding one chosen high eigenstate to SV at $N=1$ still does not replace the LO: the best choice leaves about $12$ Ha at $N_L=32$ and $2.9$ Ha at $N_L=24$, against $0.02$ Ha for SVLO. The lower bound reaches $8.74/14.38=61\%$ of the true error at $N=1$. The remainder comes from $\langle\eta|W|\eta\rangle$ and from $z$ not being the optimal vector; the program does not separate the two.

Equations (9) and (12) give the energy scale. With $|x_\phi|=0.2235$, $\|x_\phi Q_1\phi\|^2=0.2235^2\times0.208=0.0104$, so its norm is $0.102$. For $\delta$, $\|\delta\|^2=\sum\sigma_n^2/(\varepsilon_n-E)^2$ is at most the weighted sum $0.021$ Ha divided by $\varepsilon_2-E=4.50+380.82=385.3$ Ha, so $\|\delta\|\le0.0074$. Then $\|Q_1x\|^2$ lies between $0.0089$ and $0.0120$, and (12) gives a mean $H-E$ over the discarded part between $14.38\times0.988/0.0120\approx1.2\times10^3$ Ha and $14.38\times0.991/0.0089\approx1.6\times10^3$ Ha. SV loses about one percent of the norm, at a very high energy per unit norm, and almost all of it along $Q_1\phi$.

The SVLO error. With $|a|=0.7937$ and $b/a=0.3199$ Ha, $|\bar\alpha|=0.7937\times(65.9936+0.3199)=52.63$ Ha, against the printed $52.636$ Ha from unrounded inputs. With $N_{\rm out}=0.00569$, $\bar\alpha^2N_{\rm out}=15.76$ Ha$^2$, to be compared with the computed $\|s\|^2-s_1^2=15.787$ Ha$^2$: (14) holds to $0.2\%$. The weighted sums are $\sum_{n>1}s_n^2/(\varepsilon_n-E)=0.02069$ Ha and $7.96\times10^{-7}$ Ha for $\rho$, so $\rho$ is negligible at $N=1$. Estimate (15) gives $15.76/385.3=0.041$ Ha, twice the actual $0.0205$ Ha; the loss comes from Bessel's inequality and from replacing every denominator by the smallest one, and the program does not separate the two. The error changes little up to $N=4$ and has fallen by a factor $2.05\times10^{-2}/2.62\times10^{-3}\approx8$ at $\varepsilon_N=307$ Ha. This is of the order of $|E_0|=315$ Ha, but the close agreement is accidental: a comparable drop occurs near $\varepsilon_N\approx400$ Ha at $R=0.12$ bohr ($|E_0|=181$ Ha) and near $350$ Ha at $R=0.18$ bohr ($|E_0|=406$ Ha), so the two energies do not scale together and the estimate fixes only the order of magnitude.

Bound (11) is within about $2\%$ of the error at the tabulated $N$ up to $12$ and loosens beyond. One freedom it ignores is the LO coefficient: $\delta$ may be replaced by $\delta-\mu Q_N\phi$ for any $\mu$. At $N=32$, $Q_N$ is one-dimensional, so $\delta\propto Q_N\phi$ is removed entirely; the error is zero to round-off (printed as $-7.39\times10^{-13}$ Ha) while the bound stays at $7.27\times10^{-6}$ Ha. Between $N=20$ and $N=31$ the SVLO error sits on a shelf, from $9.15\times10^{-5}$ to $3.59\times10^{-5}$ Ha. Its origin is not established here; it is well below the $5.45\times10^{-4}$ Ha error of the basis itself.

### 6.3 The $p_{3/2}$ channel and the splitting

Here $W\ge0$ and (10), (11) do not apply in their simple form; the program asserts only the ordering. At $N=1$ the SV and SVLO errors are $1.894$ and $0.0219$ Ha, at $N=24$ they are $1.522$ and $4.92\times10^{-4}$ Ha. The $p_{1/2}$ LO helps because, to first order in $W$, the change of the radial function is proportional to $\kappa+1$ and so has the same shape in both channels, with opposite sign and half the size for $p_{3/2}$. Beyond first order the shapes differ (exponents $0.81$ and $1.91$), and the full basis remains $0.239$ Ha above the exact $p_{3/2}$ level, against $2.047$ Ha without the LO.

The splitting is $89.906$ Ha ($2446.5$ eV) in the full basis and $89.667$ Ha ($2440.0$ eV) exactly. SV gives $77.417$ Ha at $N=1$ and $78.486$ Ha at $N=24$, low by $14\%$ and $13\%$ of the full-basis value. SVLO gives $89.907$ Ha at $N=1$. This closeness is partly a cancellation, $0.0219-0.0205=0.0014$ Ha, of two errors of the same sign. The dominant error of the SVLO splitting relative to the exact one is the $0.24$ Ha basis error, which no choice of $N$ removes.

### 6.4 Dependence on leakage

With $L=10R$ and $N=1$:

| $R$ (bohr) | $N_{\rm out}$ | SV error (Ha) | SVLO error (Ha) |
|---|---|---|---|
| 0.12 | 0.03856 | 14.398 | 0.2114 |
| 0.15 | 0.00569 | 14.383 | 0.0205 |
| 0.18 | 0.00083 | 14.405 | 0.0022 |

The SV error is nearly independent of $R$, as expected for a defect that lies near the nucleus, well inside every sphere of the table. The SVLO error falls with $N_{\rm out}$, which the program asserts. The ratio of error to $N_{\rm out}$ is $5.5$, $3.6$ and about $2.7$ Ha, so the proportionality is rough: $\bar\alpha$ and the denominators in (15) also change with $R$ (the level moves from $-245.60$ to $-471.78$ Ha). At $R=0.12$ bohr, $N=1$ no longer meets $0.1$ Ha. The result "no empty state needed" belongs to a state with half a percent of its norm outside the sphere and an LO placed at the exact level; for a delocalized valence state (15) gives no such guarantee, and the table shows the $N=1$ error growing with $N_{\rm out}$.

## 7. Stability and failure modes

Near-dependence of the augmented basis. By (8), $\bar S$ degenerates when an LO is nearly contained in the kept states. In the example the smallest eigenvalue of the unstripped $\bar S$ is $1-\sqrt{1-0.208}=0.11$ at $N=1$ and $1-\sqrt{1-0.0354}=0.018$ at $N=32$, harmless and larger than the smallest eigenvalue of the original $S$, $2.48\times10^{-4}$. At $N=33$ it is zero; the program asserts this, and that canonical orthogonalization with relative threshold $10^{-10}$ still returns $E$. A Cholesky-based solver has no such protection. A critical case is a scalar semicore LO, which is nearly equal to an occupied $\psi_n$, so that $\tau_N$ is small as soon as that state is kept. In (6) the surviving direction then emerges from the cancellation $1-|w|^2$ and has relative accuracy of order machine precision divided by $\tau_N$. In the stripped form it is obtained by zeroing a coefficient and renormalizing, with no subtraction in forming the vector. This favours stripping with step 3 done directly; the model has no semicore LO and does not test it. Forming the stripped matrices as $U^\dagger\bar SU$ would bring the cancellation back. If the number of kept directions changes between neighbouring $k$-points or iterations, eigenvalues jump by the energy that the dropped direction carried, so that number should be monitored.

Unconverged first variation. The blocks (6) use $H_0C=SC\varepsilon$. With an iterative solver the residual enters the off-diagonal block $\varepsilon w$ at first order, the matrices no longer represent $H$ in any subspace, and $\theta\ge E$ is not guaranteed; in the worst case the error is amplified by the inverse of the smallest kept eigenvalue of $\bar S$. Step 3 as written is a true projection for any $C$ and keeps the bound.

Incomplete LO set. SVLO converges to the full-basis result. The $p_{3/2}$ channel, with no LO of $\kappa=-2$ shape in the basis, shows an error of $0.239$ Ha, ten times the SVLO truncation error at $N=1$; the level also lies $24$ Ha above $E_0$, and the program does not separate the missing shape from the linearization error. An LO energy away from the level adds a linearization error to the full-basis result, which a convergence test in $N$ does not reveal. It also changes $x_L$, and with it the SVLO error at small $N$: in the model, an LO energy midway between the $p_{1/2}$ level and $E_0$ raises the $N=1$ error to $0.12$ Ha at $R=0.15$ bohr and $0.34$ Ha at $R=0.18$ bohr, so that it no longer falls with $N_{\rm out}$. Every LO that carries a non-scalar shape has to be in the augmenting set, since (9) removes only the $Q_N\phi_\mu$ of those included.

Light elements. As $Z/c\to0$ at equal energies, $u_\kappa\to u$ and the unnormalized LO is a difference of nearly equal functions, of relative order $Z^2/c^2$. Errors of the radial solver are magnified by the normalization $\mathcal N$, while the energy at stake is second order in $W$.

Conditions on the source. Equation (13) used slope matching. In an APW basis $x_L$ has a kink at $R$, and $\sigma_n$ gains the surface term $\psi_n(R)K(R)[x_L'(R^-)-x_L'(R^+)]$. Spin-orbit coupling kept in the interstitial adds $-Wx$ to the residual there, and a non-spherical sphere potential adds its action on $x_L$. Inequality (11) is unaffected by these, but estimate (15) is not derived for them. Equation (14) also assumes $E_0$ at the scalar level; otherwise $\psi_1$ has a $\dot u$ component and $s_1$ changes.

Indefinite $W$ and higher states. In a solid both signs of $\boldsymbol\sigma\cdot\mathbf L$ occur together, and the terms $\langle\eta|W|\eta\rangle$ and $\langle\delta|W|\delta\rangle$ must be retained. The ordering of section 3.2 holds for all states, but (10) and (11) were derived for the lowest one. For a higher state $H-E_k$ is indefinite, and the denominators $\varepsilon_n-E_k$ can be small for states near the top of the kept set. A discarded state close to $E_k$ is then admixed appreciably unless its coupling $\langle\psi_n|W|x\rangle$ is smaller still, so convergence in $N$ has to be tested for every state of interest and not only for the lowest. When core states are excluded from the basis, the full-basis eigenvalues are no longer guaranteed to be upper bounds to the valence levels they represent, because the min-max principle counts levels from the lowest core state. The ordering of section 3.2 still holds relative to the full basis, so a fault of that basis is not repaired by either scheme and has to be looked for in the direct solution.

## Computed values

```
Z=80  R=0.15 bohr  L=1.50 bohr  c=137.0360 au  NL=32  M=33
kmax=68.06 1/bohr  kmax*R=10.21  Z/(2c^2)=0.00213 bohr
exponent scalar p: formula 1.6307, measured 1.6307
exponent p1/2: formula 0.8119, measured 0.8119
exponent p3/2: formula 1.9129, measured 1.9129
exact levels: scalar -314.8287, p1/2 -380.8229, p3/2 -291.1559 Ha
full basis:   scalar -314.8281, p1/2 -380.8223, p3/2 -290.9168 Ha
full minus exact: p1/2 5.45e-04, p3/2 2.39e-01 Ha
without LO, error: p1/2 14.0938, p3/2 2.0474 Ha
shift E0-E=65.9936 Ha, first order 51.6110 Ha, Nout=0.00569
smallest eigenvalue of S 2.48e-04; eps_2=4.50, eps_M=2958.1 Ha
|a|=0.7937, b/a=0.3199 Ha, |x_phi|=0.2235, |al|=52.636 Ha
|s|^2-s1^2=15.787 Ha^2, al^2*Nout=15.760 Ha^2
sum_n>1 s^2/(eps-E)=0.02069 Ha, same for rho 7.96e-07 Ha
 N  eps_N  SV err  SV lower  SVLO err  SVLO upper (all Ha)  sum_n>N w^2
 1   -314.8  14.3833   8.7355   2.05e-02   2.07e-02   2.08e-01
 2      4.5  14.3829   8.7353   2.05e-02   2.07e-02   2.08e-01
 4     26.7  14.3716   8.7292   1.93e-02   1.95e-02   2.07e-01
 8    127.2  14.2326   8.6573   1.00e-02   1.01e-02   2.00e-01
12    307.3  13.9768   8.5362   2.62e-03   2.67e-03   1.87e-01
16    570.9  13.6981   8.4196   4.60e-04   6.47e-04   1.75e-01
20    919.4  13.3871   8.3060   9.15e-05   3.68e-04   1.63e-01
24   1352.1  12.9421   8.1604   6.19e-05   3.59e-04   1.50e-01
28   1863.7  11.9000   7.8245   5.75e-05   2.99e-04   1.27e-01
30   2140.1  10.3243   7.2363   4.60e-05   2.04e-04   9.94e-02
31   2277.9   8.7742   6.5327   3.59e-05   1.32e-04   7.72e-02
32   2445.2   5.0249   4.2792  -7.39e-13   7.27e-06   3.54e-02
largest SV term: n=32, eps=2445.2 Ha, share 0.241
share of states n>16: 0.923
N for error below 0.1 Ha: SV 33, SVLO 1
N for error below 0.01 Ha: SV 33, SVLO 9
N= 1 p3/2 err SV 1.8942, SVLO 2.19e-02 Ha; splitting SV 77.417, SVLO 89.907 Ha
N= 8 p3/2 err SV 1.8490, SVLO 1.39e-02 Ha; splitting SV 77.522, SVLO 89.909 Ha
N=16 p3/2 err SV 1.7035, SVLO 2.66e-03 Ha; splitting SV 77.911, SVLO 89.908 Ha
N=24 p3/2 err SV 1.5224, SVLO 4.92e-04 Ha; splitting SV 78.486, SVLO 89.906 Ha
splitting full 89.906 Ha = 2446.5 eV; exact 89.667 Ha = 2440.0 eV
R=0.12 bohr: E=-245.60 Ha, Nout=0.03856, N=1 err SV 14.398, SVLO 0.2114 Ha
R=0.15 bohr: E=-380.82 Ha, Nout=0.00569, N=1 err SV 14.383, SVLO 0.0205 Ha
R=0.18 bohr: E=-471.78 Ha, Nout=0.00083, N=1 err SV 14.405, SVLO 0.0022 Ha
```
